# Building and Checking a Pearson IV Implant Profile from Four Moments: verification in Python

```python
"""Pearson IV implant profile built from range, straggle, skewness, kurtosis.

Result under test, with u = (depth - range)/straggle:
    f'/f = (u - a)/(b0 + a*u + b2*u^2)
has coefficients fixed by skewness and kurtosis. It is type IV (no real root
of the denominator) exactly when skewness^2 < 32 and kurtosis exceeds a limit.
The density is then
    K*(1+t^2)^(-m)*exp(-nu*atan(t)),  t = (u-c)/w,
and its four moments equal the inputs. Kurtosis is 3 for a Gaussian.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def coefficients(skew, kurt):
    A = 10*kurt - 12*skew**2 - 18
    a = -skew*(kurt + 3)/A
    b0 = -(4*kurt - 3*skew**2)/A
    b2 = -(2*kurt - 3*skew**2 - 6)/A
    return a, b0, b2


def kurtosis_limit(skew):
    g = skew**2
    return (39*g + 48 + 6*(g + 4)**1.5)/(32 - g)


def build_type_iv(skew, kurt):
    """Return log density, density and shape parameters in reduced depth."""
    a, b0, b2 = coefficients(skew, kurt)
    delta = 4*b0*b2 - a*a
    if b2 >= 0 or delta <= 0:
        raise ValueError("moments do not give a type IV profile")
    m = -1/(2*b2)
    c = -a/(2*b2)
    w = np.sqrt(delta)/(-2*b2)
    nu = -a*(1 + 2*b2)/(b2*np.sqrt(delta))

    def log_shape(u):
        t = (u - c)/w
        return -m*np.log1p(t*t) - nu*np.arctan(t)

    log_peak = log_shape(a)
    theta_peak = np.arctan((a - c)/w)

    def angular(theta):
        return w*np.exp((2*m - 2)*np.log(np.cos(theta))
                        - nu*theta - log_peak)

    area = sum(quad(angular, lo, hi, epsabs=1e-12, epsrel=1e-11,
                    limit=200)[0]
               for lo, hi in ((-np.pi/2, theta_peak),
                              (theta_peak, np.pi/2)))

    def log_density(u):
        return log_shape(u) - log_peak - np.log(area)

    def density(u):
        return np.exp(log_density(u))

    return log_density, density, (m, c, w, nu, delta)


def moments(density, edges):
    """Area, mean, standard deviation, skewness, kurtosis by quadrature."""
    raw = []
    for n in range(5):
        raw.append(sum(quad(lambda z: z**n*density(z), lo, hi,
                            epsabs=1e-11, epsrel=1e-10, limit=200)[0]
                       for lo, hi in zip(edges[:-1], edges[1:])))
    area = raw[0]
    r1, r2, r3, r4 = [r/area for r in raw[1:]]
    var = r2 - r1**2
    third = r3 - 3*r1*r2 + 2*r1**3
    fourth = r4 - 4*r1*r3 + 6*r1**2*r2 - 3*r1**4
    return np.array([area, r1, np.sqrt(var), third/var**1.5, fourth/var**2])


# Symbolic facts behind the kurtosis limit.
g, k = sp.symbols("g k", real=True)
gate = sp.expand(4*(4*k - 3*g)*(2*k - 3*g - 6) - g*(k + 3)**2)
assert sp.expand(sp.discriminant(gate, k) - 144*(g + 4)**3) == 0
assert sp.expand(gate.subs(k, 1 + g) + (g + 4)**3) == 0

# Random moments: solve the moment equations and inspect the actual roots.
rng = np.random.default_rng(7)
n_scan, n_type_iv = 3000, 0
for _ in range(n_scan):
    skew2 = rng.uniform(0, 40)
    sk = np.sqrt(skew2)*rng.choice([-1, 1])
    ku = 1 + skew2 + np.exp(rng.uniform(-3, 7))
    mu = [1.0, 0.0, 1.0, sk, ku]
    matrix = [[-mu[n], n*mu[n-1], (n+1)*mu[n], (n+2)*mu[n+1]]
              for n in range(4)]
    solved = np.linalg.solve(matrix, [-mu[n+1] for n in range(4)])
    a_, b0_, b2_ = coefficients(sk, ku)
    assert np.allclose(solved, [a_, b0_, a_, b2_], rtol=1e-6, atol=1e-9)
    roots = np.roots([solved[3], solved[2], solved[1]])
    no_real_root = bool(np.any(np.abs(roots.imag) > 0))
    predicted = skew2 < 32 and ku > kurtosis_limit(sk)
    assert no_real_root == predicted
    if no_real_root:
        n_type_iv += 1
        assert solved[3] < 0 and -1/solved[3] > 5
assert 300 < n_type_iv < n_scan - 300

# Moments and differential equation for several shapes.
cases = [(-0.5, 3.8), (-0.5, 3.5), (0.0, 4.0), (1.0, 6.0),
         (1.5, 9.0), (-2.0, 14.0)]
case_rows = []
for sk, ku in cases:
    log_f, f, _ = build_type_iv(sk, ku)
    found = moments(f, [-np.inf, -5, 0, 5, np.inf])
    error = np.max(np.abs(found - np.array([1, 0, 1, sk, ku])))
    assert error < 1e-6
    a_, b0_, b2_ = coefficients(sk, ku)
    u = np.linspace(-4, 4, 81)
    h = 1e-4
    slope = (log_f(u + h) - log_f(u - h))/(2*h)
    assert np.allclose(slope, (u - a_)/(b0_ + a_*u + b2_*u*u), atol=1e-5)
    case_rows.append((sk, ku, kurtosis_limit(sk), found[3], found[4], error))

# Worked example: range, straggle and skewness are rough values for Al
# implanted into 4H-SiC. The kurtosis is not an Al-in-SiC value: it is chosen
# high enough to make the profile type IV.
range_nm, straggle_nm, skew, kurt = 220.0, 55.0, -0.5, 3.8
dose, background = 1e14, 1e16          # cm^-2, cm^-3
nm_in_cm = 1e-7
a, b0, b2 = coefficients(skew, kurt)
log_f, f, (m, c, w, nu, delta) = build_type_iv(skew, kurt)


def depth_density(x):
    return f((x - range_nm)/straggle_nm)/straggle_nm


def concentration(x):
    return dose*depth_density(x)/nm_in_cm


deep = range_nm + 5*straggle_nm
shallow = range_nm - 5*straggle_nm
edges_nm = [-np.inf, shallow, range_nm, deep, np.inf]
found = moments(depth_density, edges_nm)
assert np.allclose(found, [1, range_nm, straggle_nm, skew, kurt], rtol=1e-6)
peak_nm = range_nm + a*straggle_nm
search = minimize_scalar(lambda x: -log_f((x - range_nm)/straggle_nm),
                         bounds=(100, 350), method="bounded",
                         options={"xatol": 1e-7})
assert abs(search.x - peak_nm) < 1e-3


def junction(profile):
    return brentq(lambda x: profile(x) - background, peak_nm, 2000)


xj = junction(concentration)


def gaussian(x):
    z = (x - range_nm)/straggle_nm
    return dose*np.exp(-z*z/2)/(np.sqrt(2*np.pi)*straggle_nm*nm_in_cm)


xj_gauss = junction(gaussian)

# Two cases of failed validity: here a real root ends the profile, yet the
# moments still hold.
bounded_rows = []
for ku in (3.42, 3.30):
    a_, b0_, b2_ = coefficients(skew, ku)
    roots = np.roots([b2_, a_, b0_])
    assert np.all(np.isreal(roots))
    roots = np.sort(roots.real)
    edge = min(r for r in roots if r > 0)
    other = roots[0] if edge == roots[1] else roots[1]
    p_edge = (edge - a_)/(b2_*(edge - other))
    p_other = (other - a_)/(b2_*(other - edge))
    assert p_edge > 0

    def bounded(u):
        return np.exp(p_edge*np.log(1 - u/edge)
                      + p_other*np.log(1 - u/other))

    lower = other if other < 0 else -np.inf
    check = moments(bounded, [lower, -6, 0, edge])
    assert np.allclose(check[1:], [0, 1, skew, ku], atol=1e-6)
    bounded_rows.append((ku, b2_, a_*a_ - 4*b0_*b2_,
                         range_nm + edge*straggle_nm))

# Neglected effect: the crystal surface cuts the profile at zero depth.
kept = moments(depth_density, [0, range_nm, deep, np.inf])
lost = 1 - kept[0]
assert lost > 0 and kept[4] < kurt

# Neglected effect: a channelled fraction in an exponential tail.
channelled, tail_nm = 0.02, 100.0


def with_channelling(x):
    tail = dose/(tail_nm*nm_in_cm)*np.exp(-(x - peak_nm)/tail_nm)
    return (1 - channelled)*concentration(x) + channelled*tail*(x >= peak_nm)


shift_channel = junction(with_channelling) - xj

# Neglected effect: diffusion, as convolution with a Gaussian.
diffusivity, anneal_s = 1e-16, 1800.0   # cm^2/s, s
spread_nm = np.sqrt(2*diffusivity*anneal_s)/nm_in_cm
nodes, weights = np.polynomial.hermite.hermgauss(20)


def diffused_density(x):
    return np.dot(weights, depth_density(x - np.sqrt(2)*spread_nm*nodes)
                  )/np.sqrt(np.pi)


after = moments(diffused_density, edges_nm)
new_sigma = np.hypot(straggle_nm, spread_nm)
ratio = straggle_nm/new_sigma
assert np.allclose(after, [1, range_nm, new_sigma, skew*ratio**3,
                           3 + (kurt - 3)*ratio**4], rtol=1e-6)
shift_diffusion = junction(lambda x: dose*diffused_density(x)/nm_in_cm) - xj

# Neglected effect: only part of the dopant is electrically active.
active = 0.5
shift_active = junction(lambda x: active*concentration(x)) - xj
assert shift_channel > max(abs(shift_diffusion), abs(shift_active))

print(f"random moment sets: {n_scan}, type IV among them: {n_type_iv}")
print("skew  kurt  limit  quadrature skew, kurt  largest moment error")
for row in case_rows:
    print("%5.2f %5.2f %8.4f %10.6f %10.6f  %.1e" % row)
print(f"input range {range_nm:.1f} nm, straggle {straggle_nm:.1f} nm")
print(f"input skewness {skew:.2f}, kurtosis {kurt:.2f}")
print(f"dose {dose:.1e} cm^-2, background {background:.1e} cm^-3")
print(f"A = {10*kurt - 12*skew**2 - 18:.4f}")
print(f"a = {a:.5f}, b0 = {b0:.5f}, b2 = {b2:.5f} (reduced depth)")
print(f"discriminant a^2-4*b0*b2 = {-delta:.5f}")
print(f"kurtosis limit for type IV = {kurtosis_limit(skew):.5f}")
print(f"m = {m:.4f}, c = {c:.4f}, w = {w:.5f}, nu = {nu:.5f}")
print(f"normalization K = {f(c):.6e} (reduced depth)")
print(f"tail power 1/b2 = {1/b2:.3f}")
print(f"quadrature area = {found[0]:.8f}")
print(f"quadrature range = {found[1]:.6f} nm")
print(f"quadrature straggle = {found[2]:.6f} nm")
print(f"quadrature skewness = {found[3]:.7f}")
print(f"quadrature kurtosis = {found[4]:.7f}")
print(f"peak depth = {peak_nm:.3f} nm")
print(f"peak concentration = {concentration(peak_nm):.4e} cm^-3")
for x in (0, 100, 200, 300, 400):
    print(f"concentration at {x} nm = {concentration(x):.3e} cm^-3")
print(f"junction depth, Pearson IV = {xj:.2f} nm")
print(f"junction depth, Gaussian = {xj_gauss:.2f} nm")
for row in bounded_rows:
    print("kurtosis %.2f: b2 %.6f, discriminant %.5f, end %.1f nm" % row)
print(f"fraction above surface = {100*lost:.4f} percent")
print(f"kept part: range {kept[1]:.3f} nm, straggle {kept[2]:.3f} nm")
print(f"kept part: skewness {kept[3]:.4f}, kurtosis {kept[4]:.4f}")
print(f"type IV limit at kept skewness = {kurtosis_limit(kept[3]):.4f}")
print(f"assumed channelled part {100*channelled:.1f} percent, "
      f"tail {tail_nm:.0f} nm")
print(f"junction shift, channelling = {shift_channel:.2f} nm")
print(f"assumed D {diffusivity:.1e} cm^2/s, anneal {anneal_s:.0f} s")
print(f"diffusion spread {spread_nm:.2f} nm, new straggle {after[2]:.3f} nm")
print(f"junction shift, diffusion = {shift_diffusion:.2f} nm")
print(f"assumed active part = {100*active:.0f} percent")
print(f"junction shift, activation = {shift_active:.2f} nm")
print("done: every assertion held")
```

Printed output:

```
random moment sets: 3000, type IV among them: 710
skew  kurt  limit  quadrature skew, kurt  largest moment error
-0.50  3.80   3.4746  -0.500000   3.800000  1.3e-15
-0.50  3.50   3.4746  -0.500000   3.500000  7.1e-15
 0.00  4.00   3.0000   0.000000   4.000000  8.9e-16
 1.00  6.00   4.9704   1.000000   6.000000  2.2e-16
 1.50  9.00   7.7143   1.500000   9.000000  4.8e-14
-2.00 14.00  12.1344  -2.000000  14.000000  3.6e-15
input range 220.0 nm, straggle 55.0 nm
input skewness -0.50, kurtosis 3.80
dose 1.0e+14 cm^-2, background 1.0e+16 cm^-3
A = 17.0000
a = 0.20000, b0 = -0.85000, b2 = -0.05000 (reduced depth)
discriminant a^2-4*b0*b2 = -0.13000
kurtosis limit for type IV = 3.47463
m = 10.0000, c = 2.0000, w = 3.60555, nu = 9.98460
normalization K = 3.858712e-02 (reduced depth)
tail power 1/b2 = -20.000
quadrature area = 1.00000000
quadrature range = 220.000000 nm
quadrature straggle = 55.000000 nm
quadrature skewness = -0.5000000
quadrature kurtosis = 3.8000000
peak depth = 231.000 nm
peak concentration = 7.7175e+18 cm^-3
concentration at 0 nm = 3.537e+16 cm^-3
concentration at 100 nm = 7.418e+17 cm^-3
concentration at 200 nm = 6.452e+18 cm^-3
concentration at 300 nm = 2.505e+18 cm^-3
concentration at 400 nm = 7.322e+15 cm^-3
junction depth, Pearson IV = 395.90 nm
junction depth, Gaussian = 419.62 nm
kurtosis 3.42: b2 -0.006818, discriminant 0.03242, end 474.6 nm
kurtosis 3.30: b2 0.012500, discriminant 0.12078, end 407.1 nm
fraction above surface = 0.1150 percent
kept part: range 220.292 nm, straggle 54.344 nm
kept part: skewness -0.4116, kurtosis 3.3844
type IV limit at kept skewness = 3.3203
assumed channelled part 2.0 percent, tail 100 nm
junction shift, channelling = 134.68 nm
assumed D 1.0e-16 cm^2/s, anneal 1800 s
diffusion spread 6.00 nm, new straggle 55.326 nm
junction shift, diffusion = 1.30 nm
assumed active part = 50 percent
junction shift, activation = -9.32 nm
done: every assertion held
```
